# The exchange potential of the relativistic electron gas from its energy: verification in Python

```python
"""Relativistic exchange of the uniform electron gas: energy and potential.

Result under test: with beta = hbar k_F/(m c), eta = sqrt(1 + beta^2),
  energy factor     Phi = 1 - (3/2) [(beta eta - arcsinh beta)/beta^2]^2
  potential factor  Psi = -1/2 + (3/2) arcsinh(beta)/(beta eta)
                        = 1 - beta^2 + (4/5) beta^4 - ...
They multiply the nonrelativistic exchange energy density -k_F^4/(4 pi^3)
and potential -k_F/pi (hartree atomic units), k_F = (3 pi^2 n)^(1/3).
In the kernels, momenta are in units of m c and energies in m c^2.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

c_light = 1.0 / constants.fine_structure
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]


def phi_formula(beta):
    eta = np.sqrt(1 + beta**2)
    return 1 - 1.5 * ((beta * eta - np.arcsinh(beta)) / beta**2) ** 2


def psi_formula(beta):
    return -0.5 + 1.5 * np.arcsinh(beta) / (beta * np.sqrt(1 + beta**2))


# ---- exchange kernel from explicit Dirac matrices, in two gauges ----
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
alpha_mats = [np.kron(pauli[0], s) for s in pauli]
mass_matrix = np.kron(pauli[2], np.eye(2))


def positive_projector(k):
    energy = np.sqrt(1 + k @ k)
    h = sum(k[i] * alpha_mats[i] for i in range(3)) + mass_matrix
    return 0.5 * (np.eye(4) + h / energy), energy


rng = np.random.default_rng(5)
kernel_error = 0.0
for _ in range(20):
    k, q = rng.normal(size=3), rng.normal(size=3)
    proj_k, e_k = positive_projector(k)
    proj_q, e_q = positive_projector(q)
    charge = np.trace(proj_k @ proj_q).real
    current = np.array([[np.trace(proj_k @ a @ proj_q @ b).real
                         for b in alpha_mats] for a in alpha_mats])
    kappa = k - q
    kappa2 = kappa @ kappa
    retarded = kappa2 - (e_k - e_q) ** 2
    feynman = (charge - np.trace(current)) / retarded
    transverse = np.trace(current) - kappa @ current @ kappa / kappa2
    coulomb_gauge = charge / kappa2 - transverse / retarded
    p = e_k * e_q - k @ q
    closed = (2 - p) / (e_k * e_q * (p - 1))
    charge_closed = 1 + (1 + k @ q) / (e_k * e_q)
    scale = 1 + abs(closed)
    kernel_error = max(kernel_error, abs(feynman - closed) / scale,
                       abs(coulomb_gauge - closed) / scale,
                       abs(charge - charge_closed))
assert kernel_error < 1e-9


# ---- kernels integrated over the cosine of the angle between k and q ----
def angular_full(k, q):
    ee = np.sqrt((1 + k**2) * (1 + q**2))
    # rewritten ratio (ee-1+kq)/(ee-1-kq), free of cancellation at k = q
    ratio = ((k + q) / (k - q)) ** 2 * (ee + 1 + k * q) / (ee + 1 - k * q)
    return (-2 + np.log(ratio) / (k * q)) / ee


def angular_coulomb(k, q):
    ee = np.sqrt((1 + k**2) * (1 + q**2))
    weight = 1 + (1 + 0.5 * (k**2 + q**2)) / ee
    return weight * np.log((k + q) / abs(k - q)) / (k * q) - 1 / ee


k0, q0 = 1.3, 0.6
ee0 = np.sqrt((1 + k0**2) * (1 + q0**2))
direct_full = quad(lambda x: (2 - ee0 + k0 * q0 * x)
                   / (ee0 * (ee0 - k0 * q0 * x - 1)), -1, 1)[0]
direct_coulomb = quad(lambda x: (1 + (1 + k0 * q0 * x) / ee0)
                      / (k0**2 + q0**2 - 2 * k0 * q0 * x), -1, 1)[0]
assert abs(direct_full - angular_full(k0, q0)) < 1e-9
assert abs(direct_coulomb - angular_coulomb(k0, q0)) < 1e-9

# ---- radial quadrature; q = k (1 - t^4) tames the logarithm at q = k ----
nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = 0.5 * (nodes + 1), 0.5 * weights


def inner_integral(k, angular):
    q = k * (1 - nodes**4)
    return np.sum(weights * 4 * k * nodes**3 * q**2 * angular(k, q))


def phi_quadrature(beta):
    ks = beta * nodes
    inner = np.array([inner_integral(k, angular_full) for k in ks])
    return 2 * beta * np.sum(weights * ks**2 * inner) / beta**4


def fermi_surface_factor(beta, angular):
    return inner_integral(beta, angular) / (2 * beta)


def energy_density_quadrature(n):
    kf = (3 * np.pi**2 * n) ** (1 / 3)
    return -kf**4 / (4 * np.pi**3) * phi_quadrature(kf / c_light)


phi_error = surface_error = derivative_error = 0.0
for beta in (0.1, 0.5, 1.0, 2.0, 4.0):
    phi_error = max(phi_error, abs(phi_quadrature(beta) - phi_formula(beta)))
    surface_error = max(surface_error, abs(
        fermi_surface_factor(beta, angular_full) - psi_formula(beta)))
    kf = beta * c_light
    n = kf**3 / (3 * np.pi**2)
    dn = 1e-3 * n
    slope = (energy_density_quadrature(n + dn)
             - energy_density_quadrature(n - dn)) / (2 * dn)
    derivative_error = max(derivative_error,
                           abs(slope / (-kf / np.pi) - psi_formula(beta)))
assert phi_error < 1e-7
assert surface_error < 1e-7
assert derivative_error < 1e-5  # second-order finite-difference error

# ---- integral by parts in the rapidity variable ----
for big_a in (0.4, 1.7):
    value = quad(lambda b: np.sinh(b) * np.log(
        np.sinh((big_a + b) / 2) / np.sinh((big_a - b) / 2)),
        0, big_a, limit=200)[0]
    assert abs(value - big_a * np.sinh(big_a)) < 1e-7

# ---- symbolic derivative; chain rule through eta and s = arcsinh(b) ----
b, eta_s, s = sp.symbols("b eta s", positive=True)
energy_shape = b**4 - sp.Rational(3, 2) * (b * eta_s - s) ** 2
total_derivative = (sp.diff(energy_shape, b)
                    + sp.diff(energy_shape, eta_s) * b / eta_s
                    + sp.diff(energy_shape, s) / eta_s)
target = -sp.Rational(1, 2) + sp.Rational(3, 2) * s / (b * eta_s)
difference = sp.together(total_derivative / (4 * b**3) - target)
numerator = sp.expand(sp.fraction(difference)[0])
assert sp.expand(sp.rem(numerator, eta_s**2 - b**2 - 1, eta_s)) == 0

# ---- series obtained by differentiating the expanded energy ----
bracket = (sp.series(b * sp.sqrt(1 + b**2), b, 0, 12).removeO()
           - sp.series(sp.asinh(b), b, 0, 12).removeO())
energy_series = sp.expand(b**4 - sp.Rational(3, 2) * bracket**2)
psi_series = sp.expand(sp.diff(energy_series, b) / (4 * b**3))
coefficients = [psi_series.coeff(b, j) for j in (0, 2, 4, 6)]
assert coefficients == [1, -1, sp.Rational(4, 5), -sp.Rational(24, 35)]
phi_slope = sp.expand(energy_series / b**4).coeff(b, 2)
assert phi_slope == -sp.Rational(2, 3)

# the same coefficients from the Fermi-surface integral, without the formula
small = 0.05
slope_full = (fermi_surface_factor(small, angular_full) - 1) / small**2
slope_coulomb = (fermi_surface_factor(small, angular_coulomb) - 1) / small**2
quartic = (fermi_surface_factor(0.1, angular_full) - 1 + 0.01) / 0.1**4
assert abs(slope_full + 1) < 0.005        # next term is 0.8 * small^2
assert abs(slope_coulomb + 1 / 6) < 0.005
assert abs(quartic - 0.8) < 0.01          # next term is about 0.007

# ---- sign changes and the high-density limit ----
beta_psi = brentq(psi_formula, 0.5, 5)
beta_phi = brentq(phi_formula, 0.5, 5)
assert abs(fermi_surface_factor(beta_psi, angular_full)) < 1e-7
assert abs(phi_quadrature(beta_phi)) < 1e-7
assert beta_psi < beta_phi
assert fermi_surface_factor(beta_psi, angular_coulomb) > 0
assert abs(psi_formula(1e4) + 0.5) < 1e-6
assert abs(phi_formula(1e4) + 0.5) < 1e-6

# ---- worked example: filled hydrogenic 1s shell ----
Z = 80


def shell_density(x):  # x = Z r
    return 2 * Z**3 / np.pi * np.exp(-2 * x)


def potential_correction(x):
    kf = (3 * np.pi**2 * shell_density(x)) ** (1 / 3)
    return -kf / np.pi * (psi_formula(kf / c_light) - 1)


def orbital_average(f):  # 1s probability in x is 4 x^2 exp(-2x)
    return quad(lambda x: 4 * x**2 * np.exp(-2 * x) * f(x), 0, 20,
                epsabs=1e-9, limit=200)[0]


assert abs(orbital_average(lambda x: 1.0) - 1) < 1e-8
shift_full = orbital_average(potential_correction)
shift_leading = orbital_average(
    lambda x: 3 * np.pi * shell_density(x) / c_light**2)
assert abs(shift_leading - 3 * Z**3 / (4 * c_light**2)) < 1e-6
assert 0 < shift_full < shift_leading

print(f"speed of light c = {c_light:.4f} a.u.")
print(f"largest kernel error, both gauges = {kernel_error:.1e}")
print(f"largest error of Phi, double integral = {phi_error:.1e}")
print(f"largest error of Psi, density derivative = {derivative_error:.1e}")
print(f"largest error of Psi, Fermi surface = {surface_error:.1e}")
print("Psi series coefficients, beta^0,2,4,6 =",
      ", ".join(str(v) for v in coefficients))
print(f"Phi series coefficient, beta^2 = {phi_slope}")
print(f"(Psi-1)/beta^2 at beta=0.05, full = {slope_full:.5f}")
print(f"(Psi-1)/beta^2 at beta=0.05, Coulomb part = {slope_coulomb:.5f}")
for name, zero in (("Psi", beta_psi), ("Phi", beta_phi)):
    n_zero = (zero * c_light) ** 3 / (3 * np.pi**2)
    print(f"{name} = 0 at beta = {zero:.4f}, n = {n_zero:.4e} bohr^-3")
print(f"Coulomb part of Psi at the zero of Psi = "
      f"{fermi_surface_factor(beta_psi, angular_coulomb):.4f}")
print(f"Example: filled hydrogenic 1s shell, Z = {Z}")
for x in (0, 1, 2, 4):
    n = shell_density(x)
    kf = (3 * np.pi**2 * n) ** (1 / 3)
    beta = kf / c_light
    v0 = -kf / np.pi
    print(f"Z r = {x}: n = {n:.4e} bohr^-3, k_F = {kf:.3f} bohr^-1")
    print(f"  beta = {beta:.4f}, eta = {np.sqrt(1 + beta**2):.4f}, "
          f"arcsinh(beta) = {np.arcsinh(beta):.4f}")
    print(f"  Phi = {phi_formula(beta):.4f}, Psi = {psi_formula(beta):.4f}, "
          f"1-beta^2 = {1 - beta**2:.4f}")
    print(f"  Coulomb part of Psi = "
          f"{fermi_surface_factor(beta, angular_coulomb):.4f}")
    print(f"  v_x nonrel = {v0:.3f}, v_x rel = "
          f"{v0 * psi_formula(beta):.3f} hartree")
print(f"1s average of v_x correction, full = {shift_full:.3f} hartree"
      f" = {shift_full * hartree_ev:.1f} eV")
print(f"1s average, leading order = {shift_leading:.3f} hartree"
      f" = {shift_leading * hartree_ev:.1f} eV")
print(f"ratio leading/full = {shift_leading / shift_full:.3f}")
print("PASS")
```

Running it gives:

```
speed of light c = 137.0360 a.u.
largest kernel error, both gauges = 1.1e-15
largest error of Phi, double integral = 7.9e-14
largest error of Psi, density derivative = 3.7e-08
largest error of Psi, Fermi surface = 7.4e-14
Psi series coefficients, beta^0,2,4,6 = 1, -1, 4/5, -24/35
Phi series coefficient, beta^2 = -2/3
(Psi-1)/beta^2 at beta=0.05, full = -0.99800
(Psi-1)/beta^2 at beta=0.05, Coulomb part = -0.16631
Psi = 0 at beta = 1.9460, n = 6.4049e+05 bohr^-3
Phi = 0 at beta = 2.5332, n = 1.4129e+06 bohr^-3
Coulomb part of Psi at the zero of Psi = 0.8484
Example: filled hydrogenic 1s shell, Z = 80
Z r = 0: n = 3.2595e+05 bohr^-3, k_F = 212.907 bohr^-1
  beta = 1.5537, eta = 1.8477, arcsinh(beta) = 1.2242
  Phi = 0.3021, Psi = 0.1397, 1-beta^2 = -1.4139
  Coulomb part of Psi = 0.8672
  v_x nonrel = -67.770, v_x rel = -9.465 hartree
Z r = 1: n = 4.4112e+04 bohr^-3, k_F = 109.310 bohr^-1
  beta = 0.7977, eta = 1.2792, arcsinh(beta) = 0.7309
  Phi = 0.6895, Psi = 0.5744, 1-beta^2 = 0.3637
  Coulomb part of Psi = 0.9313
  v_x nonrel = -34.795, v_x rel = -19.986 hartree
Z r = 2: n = 5.9700e+03 bohr^-3, k_F = 56.122 bohr^-1
  beta = 0.4095, eta = 1.0806, arcsinh(beta) = 0.3989
  Phi = 0.8983, Psi = 0.8520, 1-beta^2 = 0.8323
  Coulomb part of Psi = 0.9756
  v_x nonrel = -17.864, v_x rel = -15.220 hartree
Z r = 4: n = 1.0934e+02 bohr^-3, k_F = 14.794 bohr^-1
  beta = 0.1080, eta = 1.0058, arcsinh(beta) = 0.1077
  Phi = 0.9923, Psi = 0.9885, 1-beta^2 = 0.9883
  Coulomb part of Psi = 0.9981
  v_x nonrel = -4.709, v_x rel = -4.655 hartree
1s average of v_x correction, full = 11.962 hartree = 325.5 eV
1s average, leading order = 20.449 hartree = 556.4 eV
ratio leading/full = 1.709
PASS
```
